# Depth of an oxide trap from its capture-to-emission ratio

## Problem

A transistor has a two-dimensional n-type channel and a gate oxide of uniform permittivity. A single electron trap in the oxide exchanges electrons with the channel, and the drain current switches between two levels. Let $\tau_c$ be the mean time that the empty trap waits before capturing an electron, and $\tau_e$ the mean time that the filled trap waits before emitting it. At $T=300$ K, the natural logarithm of $\tau_c/\tau_e$ falls by 7.74 for each volt added to the gate voltage $V_G$. The electrostatic potential of the channel, $\phi_{\rm ch}$, rises by 2 percent of any small change in $V_G$.

The source is grounded and the drain bias is small, so the channel Fermi level $E_F$ is taken as fixed. The channel charge is taken to lie at the oxide surface. At what fraction $z=x/t$ of the oxide thickness $t$ does the trap lie, with $x$ measured from the channel side?

## A tempting solution

The time ratio depends on the trap level $E_T$ through $\tau_c/\tau_e\propto\exp[(E_T-E_F)/k_BT]$. The channel potential hardly moves, since 2 percent is much less than 100 percent, so treat it as constant. The oxide potential changes linearly from zero at the channel to the full gate step at the gate. The trap therefore sees a fraction $z$ of the step, and its level drops by $qz$ per volt, where $q>0$ is the elementary charge. With

$$S\equiv-\frac{d\ln(\tau_c/\tau_e)}{dV_G}=7.74\ \mathrm{V^{-1}},$$

this gives $S=qz/k_BT$. Since $k_BT/q=25.852$ mV,

$$z=\frac{k_BT}{q}S=0.025852\times7.74=0.2001 .$$

## Where it fails

The 2 percent has been compared with the wrong quantity. The trap lies near the channel, so it too sees only a modest part of the gate step. What matters is the size of the channel's movement beside the trap's movement, which is about 20 percent of the step. One tenth of the measured effect may thus come from the channel potential, which carries the trap along with it.

A half-correction makes matters worse. One may notice that the voltage across the oxide changes by only 0.98 V per volt on the gate, write $S=0.98\,qz/k_BT$, and obtain $z=0.2001/0.98\approx0.204$. This has moved the answer the wrong way. The quantity $0.98z$ is the change of the trap potential relative to the channel potential, so it gives the movement of the trap level relative to the channel band edge. The time ratio depends on the trap level relative to the Fermi level. The band edge moves when the channel potential changes, while the Fermi level is held by the source. The missing term is the common movement of channel and trap.

## Right solution

**The time ratio.** It must first be shown that the Fermi level is the correct reference, even when the channel is degenerate and capture involves lattice relaxation.

Let $D(E)$ be the density of channel states, both spins included, and $f(E)$ their Fermi occupation. Let $k_c(E)$ be the rate constant for capture from a state at energy $E$, and $k_e(E)$ that for emission into it. An empty trap can accept either spin. A filled trap holds one electron, of one spin, which can return to half of the channel states if spin is conserved. Hence

$$\frac1{\tau_c}=\int D\,k_c f\,dE,\qquad
\frac1{\tau_e}=\frac12\int D\,k_e(1-f)\,dE .$$

In thermal equilibrium each microscopic transition balances its reverse, which requires

$$\frac{k_e(E)}{k_c(E)}=\exp\left(\frac{E_T-E}{k_BT}\right).$$

Here $E_T$ is the thermodynamic level of the trap, with lattice relaxation included and the spin factor left out. The Fermi function obeys

$$1-f(E)=f(E)\exp\left(\frac{E-E_F}{k_BT}\right).$$

When these two relations are put into the emission integral, the energy $E$ cancels from the exponent:

$$\frac1{\tau_e}=\frac12\exp\left(\frac{E_T-E_F}{k_BT}\right)\int D\,k_c f\,dE
=\frac12\exp\left(\frac{E_T-E_F}{k_BT}\right)\frac1{\tau_c}.$$

Multiplication by $\tau_c$ gives

$$\frac{\tau_c}{\tau_e}=\frac12\exp\left(\frac{E_T-E_F}{k_BT}\right).$$

Each time may depend on gate voltage through the carrier density, the tunnelling distance and the relaxation barrier, but these dependences cancel in the ratio. The factor $1/2$ is constant and drops out of the logarithmic slope.

**The potential at the trap.** Let $\phi(x)$ be the oxide potential. Poisson's equation reads $\phi''=-\rho/\varepsilon$, with charge density $\rho$ and permittivity $\varepsilon$. Suppose that $\rho$ does not respond to the gate. The difference $\delta\phi$ between the solutions at two nearby gate voltages then obeys $\delta\phi''=0$, so it is a straight line even if $\phi$ itself is curved. Its end values are $\delta\phi_{\rm ch}$ at $x=0$ and $\delta V_G$ at $x=t$; the constant work-function offset of the gate has no effect on a difference. Thus

$$\delta\phi(x)=\delta\phi_{\rm ch}+\frac{x}{t}\left(\delta V_G-\delta\phi_{\rm ch}\right).$$

Divide by $\delta V_G$ and define $s=d\phi_{\rm ch}/dV_G=0.02$. The response at the trap is

$$a\equiv\frac{d\phi(x)}{dV_G}=s+z(1-s).$$

The first term is the movement shared with the channel. The second is the trap's part of the additional oxide voltage.

**The slope and the depth.** A positive potential lowers the energy of an electron, so $E_T=E_{T0}-q\phi(x)$. Here $E_{T0}$ is taken as constant, which neglects the change with gate voltage of the trapped electron's image energy. For the device below, this change would lower $z$ by less than 0.001 at the depth found, but by about 0.006 to 0.007 for a trap 0.5 nm from the channel. Since $E_F$ is fixed,

$$\frac{d\ln(\tau_c/\tau_e)}{dV_G}=\frac1{k_BT}\frac{dE_T}{dV_G}
=-\frac{q}{k_BT}\left[s+z(1-s)\right].$$

The left side is $-S$. Cancel the minus signs and multiply by $k_BT/q$:

$$\frac{k_BT}{q}S=s+z(1-s).$$

Subtract $s$ and divide by $1-s$:

$$z=\frac{(k_BT/q)S-s}{1-s}
=\frac{0.2001-0.0200}{0.9800}=0.1838 .$$

**In this model the trap lies at about 0.184 of the oxide thickness from the channel.**

The error of the first solution can now be traced. It identified $z$ with $a$, and

$$a-z=s+z(1-s)-z=s(1-z)=0.0163 .$$

This is about 9 percent of the correct depth. The relative error, $s(1-z)/z$, grows as the trap approaches the channel, so a small $s$ is safe to ignore only when $s(1-z)\ll z$.

## Limits and signs

At the channel surface, $z=0$ and $S=qs/k_BT=0.774\ \mathrm{V^{-1}}$. The slope does not vanish there, because the trap still moves with the channel potential. At the gate, $z=1$ and $S=q/k_BT=38.68\ \mathrm{V^{-1}}$. For the stated $s$ and temperature, a value outside this interval cannot be assigned to a depth within this model.

The sign also carries information. Suppose that the same trap exchanged electrons with the gate. The gate Fermi level falls by $q$ per volt, so the relevant energy difference changes by

$$\frac{d(E_T-E_{F,\rm gate})}{dV_G}
=-q\left[s+z(1-s)\right]+q=q(1-s)(1-z).$$

The ratio would then rise, with a logarithmic slope of $+30.94\ \mathrm{V^{-1}}$ at the depth just found. A falling ratio agrees with exchange with the channel.

The meaning of "log" matters as well. The given slope equals 3.361 decades per volt. Had 7.74 been a number of decades per volt, the same formula would have given $z=0.4497$.

## What sets the 2 percent

Let $n$ be the electron density per area and $C_{\rm ox}$ the oxide capacitance per area. With fixed oxide charge, charge balance is $C_{\rm ox}(V_G-\phi_{\rm ch})=qn(\phi_{\rm ch})+\text{constant}$. Differentiate with respect to $V_G$, and write $C_q=q\,dn/d\phi_{\rm ch}$ for the quantum capacitance:

$$C_{\rm ox}(1-s)=C_qs
\quad\Longrightarrow\quad
s=\frac{C_{\rm ox}}{C_{\rm ox}+C_q}.$$

A well-filled channel has a large $C_q$ and a small $s$. As the channel is depleted, $C_q\to0$ and $s\to1$. Then $a\to1$ at every depth: channel and trap rise together with the gate, and the slope no longer tells where the trap is. In a real device, interface states and a substrate add their capacitances to $C_q$ in the denominator, so $s$ stops short of 1; for the device below, $10^{12}$ interface states per eV per cm$^2$ give about 0.82. The depth information, proportional to $1-s$, is still much reduced. The method therefore needs a channel that screens the gate.

The sensitivity to $s$ follows by differentiating the depth formula at fixed $S$, with $a=(k_BT/q)S$:

$$\frac{dz}{ds}=\frac{-(1-s)+(a-s)}{(1-s)^2}
=-\frac{1-a}{(1-s)^2}=-\frac{1-z}{1-s}.$$

The last step uses $1-a=(1-s)(1-z)$. Overestimating $s$ thus places the trap too close to the channel.

## A numerical device

Take rough values typical of monolayer MoS$_2$ under 10 nm of Al$_2$O$_3$: oxide relative permittivity 8, electron mass $0.45m_0$ and two occupied valleys. The trap depth is

$$x=zt=0.1838\times10\ \mathrm{nm}=1.84\ \mathrm{nm}.$$

For a parabolic two-dimensional band, the condition $s=0.02$ is met at $n=8.34\times10^{12}\ \mathrm{cm^{-2}}$. The capacitances are then $C_{\rm ox}=0.708$ and $C_q=34.71\ \mathrm{\mu F/cm^2}$, and indeed $0.708/(0.708+34.71)=0.020$. The gate potential, with the work-function offset removed, is 1.895 V, and the channel potential is 0.008 V. Their difference across 10 nm gives an oxide field of 1.89 MV/cm.

These numbers also locate the level in energy. If the two times are equal at this bias, the ratio formula requires $E_T-E_F=k_BT\ln2$. Undoing the electrostatic shift places the level 0.373 eV above the channel band edge at flat potential. The slope and $s$ together give the depth; the bias at which the times are equal supplies this energy, provided no fixed charge lies between channel and trap and the channel charge sits at the oxide surface. A fixed positive charge of $10^{12}\ \mathrm{cm^{-2}}$ at the surface would lower the value to 0.331 eV, and the gap considered below to 0.350 eV.

The depth formula was tested on this device by solving the discretized Poisson equation with Fermi statistics. Capture and emission were computed from separate multiphonon rates with a reorganization energy of 1 eV, and their logarithmic ratio was differentiated numerically. The depth with slope $-7.74\ \mathrm{V^{-1}}$ was again 0.1838. Adding a fixed positive charge of $10^{12}$ elementary charges per cm$^2$ at mid-oxide shifted the required gate voltage by $-0.113$ V, but left the inferred depth at 0.1838 when $s$ was restored to 0.02.

## How far a real device can move the answer

Of the corrections estimated here, the largest comes from the assumption that the channel charge lies at the oxide surface. In a real two-dimensional channel the charge is centred inside the layer, and a van der Waals gap may separate the layer from the oxide. Represent this region by a distance $d=0.5$ nm with relative permittivity 4, both rough values. The gate-induced change of electric displacement is the same in both layers, so each takes voltage in proportion to thickness divided by permittivity. In terms of oxide thickness, the region counts as

$$t_{\rm eq}=d\,\frac{\varepsilon_{\rm ox}}{\varepsilon_{\rm gap}}
=0.5\times\frac84=1.0\ \mathrm{nm}.$$

The number 0.1838 is now the fraction $r$ of the whole equivalent distance, $r=(x+t_{\rm eq})/(t+t_{\rm eq})$. Solving for the depth inside the oxide gives

$$x=r(t+t_{\rm eq})-t_{\rm eq}
=0.1838\times11.0-1.0\approx1.02\ \mathrm{nm}.$$

With $s$ held at 0.02, the fractional oxide depth falls from 0.184 to 0.102. For this thin oxide, the gap correction is much larger than the correction for the moving channel potential. The correction is also sensitive to the rough gap values: $\varepsilon_{\rm gap}=3$ gives $z=0.075$, and $t_{\rm eq}=rt/(1-r)\approx2.25$ nm would place the trap at the oxide surface. The value 0.184 therefore belongs to the stated model; for a real trap even its first digit depends on the gap.

The other estimates below return to the model without a gap and change one condition at a time:

- A sheet of other traps at the same depth, with density $10^{12}\ \mathrm{eV^{-1}cm^{-2}}$ and full response to the gate, raises the inferred $z$ to 0.191 with $s$ held at 0.02. Its charge screens part of the gate step, so a deeper position is needed for the same slope.
- If the device is at 310 K instead of 300 K, the same measured slope gives $z=0.191$ with $s$ held at 0.02.
- Over a window of $\pm0.25$ V about the operating point, $s$ varies from 0.0219 to 0.0186. Using these end values gives depths of 0.182 and 0.185.
- A slope 5 percent larger raises $z$ by 0.010.

A changing voltage drop at the source contact can also move the local Fermi level. Let $V_D$ be the drain bias, and let the source and drain contacts have equal, constant resistances, each $\eta$ times the channel resistance. The source drop is $V_D\eta/(1+2\eta)$. If the channel resistance is inversely proportional to the overdrive $V_{\rm ov}$, then $\eta\propto V_{\rm ov}$, and the drop changes by $V_D\eta/[V_{\rm ov}(1+2\eta)^2]$ per volt. This is largest at $\eta=1/2$, where it equals $V_D/(8V_{\rm ov})$. For $V_D=50$ mV and $V_{\rm ov}=1.887$ V the bound is 0.0033, which could raise $z$ by at most 0.0034 near the source.

The oxide field is below a rough breakdown scale of several MV/cm. For tunnelling, a rough barrier of 2.5 eV and mass of $0.3m_0$ give WKB exponents of 15.7 from channel to trap and 53.1 from trap to gate. Direct exchange with the gate is therefore strongly suppressed in this estimate. Leakage through a chain of defects is not included; if it let the trap exchange electrons with the gate at a comparable rate, the single-reservoir ratio used here would fail.

The printed values are collected in the numerical output below.

## Computed values

```
Slope magnitude S, natural log: 7.74 1/V
Temperature: 300 K
Channel following factor s: 0.020
Thermal voltage kT/q: 25.852 mV
Trap potential response S*kT/q: 0.2001
Fractional depth z, formula: 0.1838
Fractional depth z, simulated device: 0.1838
Fractional depth if s were zero: 0.2001
Slope in decades: 3.361 decades/V
Depth if 7.74 meant decades: 0.4497
Slope limit at z=0: 0.774 1/V
Slope limit at z=1: 38.68 1/V
Slope for exchange with gate: +30.94 1/V
Oxide thickness: 10.0 nm
Oxide relative permittivity: 8.0
Channel mass: 0.45 m0; valleys: 2
Trap depth: 1.838 nm
Oxide capacitance: 0.708 uF/cm2
Quantum capacitance at operating point: 34.71 uF/cm2
Electron density: 8.344e+12 1/cm2
Gate potential, work-function offset removed: 1.895 V
Channel potential: 7.94 mV
Oxide field: 1.887 MV/cm
Trap level above band edge at flat potential, for equal times: 0.373 eV
Gate shift from 1e12 1/cm2 fixed charge at mid-oxide: -0.1131 V
Fractional depth with that fixed charge: 0.1838
Channel-to-oxide gap: 0.50 nm; permittivity: 4.0
Oxide-equivalent gap: 1.00 nm
Trap depth with gap: 1.021 nm
Fractional oxide depth with gap: 0.1021
Other-trap sheet density: 1.0e+12 1/(eV cm2)
Fractional depth with responding sheet: 0.1909
Following factor 0.25 V below operating point: 0.0219
Following factor 0.25 V above operating point: 0.0186
Depth using lower-bias factor: 0.1822
Depth using higher-bias factor: 0.1849
Fractional depth if trap is at 310 K: 0.1906
Change of depth for 5 percent slope error: 0.0102
Drain bias: 50 mV; overdrive: 1.887 V
Largest contact-drop drift: 0.00331 V/V
Depth change from that drift: 0.00338
Tunnel barrier: 2.5 eV; mass: 0.30 m0
WKB exponent, channel to trap: 15.73
WKB exponent, trap to gate: 53.13
```
